# Klein-Zone Transmission and Pair Creation at a Tanh Potential Step: a program that tests the result

```python
"""
Dirac particle on the static step U(x) = (U0/2) tanh(x/L), one space dimension,
hbar = c = 1, mass m = 1.  Result under test, for |E| < U0/2 - m (Klein zone):
  T = sinh(pi L p) sinh(pi L q)
      / ( sinh(pi L (U0+p-q)/2) sinh(pi L (U0-p+q)/2) )
p, q : positive asymptotic momenta on the left and on the right
T    : transmitted/incident current = mean number of pairs per mode
Rate : integral of T dE/(2 pi); steady pair creation is absent for U0 < 2m.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp, quad
from scipy import constants as const

m = 1.0


def momenta(E, U0):
    left, right = E + U0 / 2, E - U0 / 2
    return left, right, np.sqrt(left**2 - m**2), np.sqrt(right**2 - m**2)


def formula_TR(E, U0, L):
    _, _, p, q = momenta(E, U0)
    h = np.pi * L / 2
    den = np.sinh(h * (U0 + p - q)) * np.sinh(h * (U0 - p + q))
    T = np.sinh(2 * h * p) * np.sinh(2 * h * q) / den
    R = np.sinh(h * (U0 + p + q)) * np.sinh(h * (U0 - p - q)) / den
    return T, R


def numerical_TR(E, U0, L):
    """Integrate H = sigma2 p + sigma3 m + U from right to left."""
    left, right, p, q = momenta(E, U0)
    X = 16 * L

    def rhs(x, s):
        kin = E - U0 / 2 * np.tanh(x / L)
        return [(kin + m) * s[1], -(kin - m) * s[0]]

    start = np.array([right + m, -1j * q], dtype=complex)
    sol = solve_ivp(rhs, (X, -X), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    end = sol.y[:, -1]
    waves = np.array([[left + m, left + m], [1j * p, -1j * p]])
    inc, ref = np.linalg.solve(waves, end)
    T = (right + m) * (-q) / ((left + m) * p * abs(inc)**2)
    return T, abs(ref / inc)**2


def pair_rate(U0, L):
    half = U0 / 2 - m
    if half <= 0:
        return 0.0

    def integrand(angle):
        return formula_TR(half * np.sin(angle), U0, L)[0] * half * np.cos(angle)
    return quad(integrand, -np.pi / 2, np.pi / 2)[0] / (2 * np.pi)


U0, L = 3.0, 0.5
print(f"mass m = {m:.1f}, step U0 = {U0:.1f} m, width L = {L:.2f} /m")
print(f"Klein zone half-width U0/2 - m = {U0/2 - m:.3f} m")
print(f"peak force U0/(2L) = {U0/(2*L):.3f} m^2")

# Direct integration against the hyperbolic-sine formulas
for E in (0.0, 0.25, 0.45):
    _, _, p, q = momenta(E, U0)
    T, R = formula_TR(E, U0, L)
    Tn, Rn = numerical_TR(E, U0, L)
    assert abs(T - Tn) < 1e-7 and abs(R - Rn) < 1e-7
    print(f"E = {E:.2f} m: p = {p:.5f} m, q = {q:.5f} m")
    print(f"   T formula {T:.7f}, T integrated {Tn:.7f}, R {R:.7f}")
for E, step, width in ((0.3, 5.0, 0.2), (-0.7, 4.0, 1.0), (0.1, 2.4, 0.8)):
    assert np.allclose(formula_TR(E, step, width),
                       numerical_TR(E, step, width), atol=1e-7)

# Hypergeometric solution: differential equation and far-left amplitudes
mp.mp.dps = 30
E = 0.25
_, _, p, q = momenta(E, U0)
mu, nu, g = mp.mpc(0, p * L / 2), mp.mpc(0, q * L / 2), mp.mpf(U0 * L / 2)
a, b = mu + nu - 1j * g, mu + nu + 1 + 1j * g


def upper_component(x):
    xi = 1 / (1 + mp.exp(-2 * x / L))
    return xi**mu * (1 - xi)**nu * mp.hyp2f1(a, b, 1 + 2 * nu, 1 - xi)


for x in (-0.4, 0.1, 0.6):
    x = mp.mpf(x)
    U = U0 / 2 * mp.tanh(x / L)
    slope = U0 / (2 * L) * mp.sech(x / L)**2
    residual = (mp.diff(upper_component, x, 2)
                + ((E - U)**2 - m**2 + 1j * slope) * upper_component(x))
    assert abs(residual) < 1e-7
A = (mp.gamma(1 + 2 * nu) * mp.gamma(-2 * mu)
     / (mp.gamma(1 + nu - mu + 1j * g) * mp.gamma(nu - mu - 1j * g)))
B = (mp.gamma(1 + 2 * nu) * mp.gamma(2 * mu) / (mp.gamma(a) * mp.gamma(b)))
for x in (-9 * L, -9.7 * L):
    plane = A * mp.exp(1j * p * x) + B * mp.exp(-1j * p * x)
    assert abs(upper_component(mp.mpf(x)) - plane) < 1e-6
print(f"E = 0.25 m: |A|^2 = {float(abs(A)**2):.6f}, "
      f"|B|^2 = {float(abs(B)**2):.6f}")

# Sharp step: match the spinors at one point
left, right, p, q = momenta(E, U0)
match = np.array([[right + m, -(left + m)], [-1j * q, 1j * p]])
t, r = np.linalg.solve(match, np.array([left + m, 1j * p]))
T_sharp = abs(t)**2 * (right + m) * (-q) / ((left + m) * p)
assert abs(T_sharp - formula_TR(E, U0, 1e-4)[0]) < 1e-6
assert abs(T_sharp - 4 * p * q / (U0**2 - (p - q)**2)) < 1e-12
print(f"sharp step, E = 0.25 m: T = {T_sharp:.6f}")

# Long gentle step with unit peak force
T_long, T_const = formula_TR(0.0, 20.0, 10.0)[0], np.exp(-np.pi)
assert abs(T_long / T_const - 1) < 0.01
print(f"U0 = 20 m, L = 10 /m, E = 0: T = {T_long:.6f}")
print(f"   constant-force value exp(-pi m^2/F) = {T_const:.6f}")

# Rate on approach to the threshold
for step in (3.0, 2.5, 2.2, 2.1, 2.01):
    law = np.pi**2 * m * L**2 * (step - 2*m)**2 / (8*np.sinh(np.pi*m*L)**2)
    print(f"U0 = {step:.2f} m: rate = {pair_rate(step, L):.5e} m, "
          f"threshold law {law:.5e} m")
delta = 1e-4
law = np.pi**2 * m * L**2 * delta**2 / (8 * np.sinh(np.pi * m * L)**2)
assert abs(pair_rate(2 * m + delta, L) / law - 1) < 1e-3

# Filled sea on a periodic lattice; the step up at 25 and the step down at 75
# both feed electrons into the low region.  A high-order mass term lifts the
# lattice doublers and leaves the low momenta almost untouched.
sites, dx = 400, 0.25
grid = (np.arange(sites) + 0.5) * dx
theta = 2 * np.pi * np.fft.fftfreq(sites)
s2 = np.sin(theta / 2)**2
lattice_k = np.sin(theta) * (1 + 2 * s2 / 3 + 8 * s2**2 / 15) / dx
lattice_m = m + (1 - np.cos(theta))**3 / dx
fourier = np.fft.fft(np.eye(sites), axis=0)
D = np.fft.ifft(1j * lattice_k[:, None] * fourier, axis=0).real
M = np.fft.ifft(lattice_m[:, None] * fourier, axis=0).real
H_free = np.block([[M, -D], [D, -M]])
H_free = (H_free + H_free.T) / 2
sea = np.linalg.eigh(H_free)[1][:, :sites]
low = (grid < 25) | (grid > 75)
low_rows = np.concatenate([low, low])
times = np.linspace(15, 45, 31)


def sea_evolution(step):
    U = step / 2 * (np.tanh((grid - 25) / L) - np.tanh((grid - 75) / L) - 1)
    energy, modes = np.linalg.eigh(H_free + np.diag(np.concatenate([U, U])))
    overlap = modes.T @ sea
    low_modes = modes[low_rows]
    charge = []
    for time in times:
        real = (low_modes * np.cos(energy * time)) @ overlap
        imag = (low_modes * np.sin(energy * time)) @ overlap
        charge.append(np.sum(real**2) + np.sum(imag**2) - low.sum())
    return np.array(charge), np.polyfit(times, charge, 1)[0] / 2, energy


rate = pair_rate(U0, L)
charge_up, slope_up, _ = sea_evolution(U0)
weak = 1.5
charge_dn, slope_dn, energy_dn = sea_evolution(weak)
print("lattice sea: particles gained by low side (two steps)")
for name, c, s in ((U0, charge_up, slope_up), (weak, charge_dn, slope_dn)):
    print(f"U0 = {name:.1f} m: {c[0]:.4f} at t = {times[0]:.0f} /m, "
          f"{c[-1]:.4f} at t = {times[-1]:.0f} /m")
    print(f"   fitted rate per step = {s:.5f} m")
gap_edge = m - weak / 2
print(f"U0 = {weak:.1f} m: gap edge {gap_edge:.4f} m, "
      f"smallest |E| on lattice {np.min(abs(energy_dn)):.4f} m")
# 6 percent: finite time window and switching transients
assert abs(slope_up / rate - 1) < 0.06
assert abs(slope_dn) < 0.05 * rate
assert np.min(abs(energy_dn)) > gap_edge - 0.002

# Conversion for the electron mass
rest = const.m_e * const.c**2
print(f"step height = {U0 * rest / const.e / 1e6:.4f} MeV")
print(f"threshold 2m = {2 * rest / const.e / 1e6:.4f} MeV")
print(f"width L = {L * const.hbar / (const.m_e * const.c) * 1e12:.4f} pm")
print(f"pair rate at U0 = 3 m: {rate * rest / const.hbar:.4e} 1/s")
print("every check passed")
```

Output:

```
mass m = 1.0, step U0 = 3.0 m, width L = 0.50 /m
Klein zone half-width U0/2 - m = 0.500 m
peak force U0/(2L) = 3.000 m^2
E = 0.00 m: p = 1.11803 m, q = 1.11803 m
   T formula 0.2886641, T integrated 0.2886641, R 0.7113359
E = 0.25 m: p = 1.43614 m, q = 0.75000 m
   T formula 0.2568628, T integrated 0.2568628, R 0.7431372
E = 0.45 m: p = 1.67407 m, q = 0.32016 m
   T formula 0.1407188, T integrated 0.1407188, R 0.8592812
E = 0.25 m: |A|^2 = 3.238904, |B|^2 = 0.237103
sharp step, E = 0.25 m: T = 0.505137
U0 = 20 m, L = 10 /m, E = 0: T = 0.042874
   constant-force value exp(-pi m^2/F) = 0.043214
U0 = 3.00 m: rate = 3.72149e-02 m, threshold law 5.82376e-02 m
U0 = 2.50 m: rate = 1.12649e-02 m, threshold law 1.45594e-02 m
U0 = 2.20 m: rate = 2.08094e-03 m, threshold law 2.32951e-03 m
U0 = 2.10 m: rate = 5.49350e-04 m, threshold law 5.82376e-04 m
U0 = 2.01 m: rate = 5.78876e-06 m, threshold law 5.82376e-06 m
lattice sea: particles gained by low side (two steps)
U0 = 3.0 m: 1.4458 at t = 15 /m, 3.6708 at t = 45 /m
   fitted rate per step = 0.03709 m
U0 = 1.5 m: 0.1338 at t = 15 /m, 0.1338 at t = 45 /m
   fitted rate per step = 0.00000 m
U0 = 1.5 m: gap edge 0.2500 m, smallest |E| on lattice 0.2520 m
step height = 1.5330 MeV
threshold 2m = 1.0220 MeV
width L = 0.1931 pm
pair rate at U0 = 3 m: 2.8892e+19 1/s
every check passed
```
